# Thermal Expansion up to the Lindemann Temperature: Leading Order and First Correction: a numerical check

```python
"""
Result under test: a Debye solid heated to its Lindemann temperature expands by
    eta = dV/V = A * gamma * f**2,   A = (c**2/3) * (6 pi^2)**(2/3) * s(nu)
gamma: Grueneisen parameter; f: 3D rms displacement / neighbour distance d;
c = d / Omega**(1/3); Omega: volume per atom; nu: Poisson ratio;
s = rho * v_D**2 / B; v_D: Debye velocity; B: bulk modulus.
Checks: elastic-tensor averages, quantum Debye integrals, and an fcc crystal
with nearest-neighbour Morse bonds (units: bond stiffness = bond length = 1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HBAR, KB, AMU = const.hbar, const.k, const.atomic_mass
C_FCC = 2 ** (1 / 6)
C_BCC = np.sqrt(3) / 2 * 2 ** (1 / 3)


def shear_over_bulk(nu):
    return 3 * (1 - 2 * nu) / (2 * (1 + nu))


def debye_stiffness(nu):
    """s = rho v_D^2 / B of an isotropic solid."""
    g = shear_over_bulk(nu)
    inverse_cube = (2 * g ** -1.5 + (1 + 4 * g / 3) ** -1.5) / 3
    return inverse_cube ** (-2 / 3)


def prefactor(s, c):
    return c ** 2 / 3 * (6 * np.pi ** 2) ** (2 / 3) * s


# ---- directional average of sound speeds, from eigenvalues ----
z, wz = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * (np.arange(48) + 0.5) / 48
Z, PHI = np.meshgrid(z, phi, indexing="ij")
R = np.sqrt(1 - Z ** 2)
directions = np.stack([R * np.cos(PHI), R * np.sin(PHI), Z], -1).reshape(-1, 3)
weights = np.repeat(wz, 48) / (2 * 48)


def mean_speed_squared(tensor):
    """Debye-averaged c^2; tensor[i,j,k,l] n_j n_l has eigenvalues c^2."""
    m = np.einsum("ijkl,nj,nl->nik", tensor, directions, directions)
    c2 = np.linalg.eigvalsh(m)
    return (weights @ np.mean(c2 ** -1.5, axis=1)) ** (-2 / 3)


delta = np.eye(3)
for nu_test in (0.25, 1 / 3, 0.40):
    mu = shear_over_bulk(nu_test)
    lam = 1 - 2 * mu / 3
    elastic = (lam * np.einsum("ij,kl->ijkl", delta, delta)
               + mu * np.einsum("ik,jl->ijkl", delta, delta)
               + mu * np.einsum("il,jk->ijkl", delta, delta))
    assert np.isclose(mean_speed_squared(elastic), debye_stiffness(nu_test),
                      rtol=1e-8)


# ---- quantum Debye solid in SI units ----
def energy_over_kt(y):
    """Vibrational energy per atom / kT, zero-point part included; y=Theta/T."""
    return quad(lambda t: 9 * t ** 2 * (y * t / 2) / np.tanh(y * t / 2),
                0, 1)[0]


def displacement_squared(temp, mass, omega_d):
    y = HBAR * omega_d / (KB * temp)
    integral = quad(lambda t: t / np.tanh(y * t / 2), 0, 1)[0]
    return 9 * HBAR / (2 * mass * omega_d) * integral


def heat_to_melting(mass, volume, bulk, nu, gamma, f):
    """Solve Lindemann's condition numerically, then expand the solid."""
    shear = bulk * shear_over_bulk(nu)
    rho = mass / volume
    v_t = np.sqrt(shear / rho)
    v_l = np.sqrt((bulk + 4 * shear / 3) / rho)
    v_d = ((2 / v_t ** 3 + 1 / v_l ** 3) / 3) ** (-1 / 3)
    omega_d = v_d * (6 * np.pi ** 2 / volume) ** (1 / 3)
    d = C_FCC * volume ** (1 / 3)
    t_m = brentq(lambda t: displacement_squared(t, mass, omega_d)
                 - (f * d) ** 2, 50, 2e4)
    theta = HBAR * omega_d / KB
    y = theta / t_m
    scale = gamma * KB * t_m / (bulk * volume)
    eta_static = scale * energy_over_kt(y)
    eta_cold = scale * (energy_over_kt(y) - 9 * y / 8)
    return dict(shear=shear, v_d=v_d, theta=theta, d=d, t_m=t_m, y=y,
                eta_static=eta_static, eta_cold=eta_cold,
                alpha=3 * gamma * KB / (bulk * volume), omega_d=omega_d)


mass, volume, bulk = 60 * AMU, 15e-30, 100e9
nu, gamma, f = 1 / 3, 2.0, 0.10
A = prefactor(debye_stiffness(nu), C_FCC)
eta = A * gamma * f ** 2
metal = heat_to_melting(mass, volume, bulk, nu, gamma, f)
other = heat_to_melting(25 * AMU, 30e-30, 40e9, nu, gamma, f)
assert abs(metal["eta_static"] / eta - 1) < 0.01   # quantum terms of order y^2
assert abs(other["eta_static"] / eta - 1) < 0.01
y = metal["y"]
t_classical = (f * metal["d"] * metal["omega_d"]) ** 2 * mass / (9 * KB)
u2_ratio = (displacement_squared(metal["t_m"], mass, metal["omega_d"])
            / (9 * KB * metal["t_m"] / (mass * metal["omega_d"] ** 2)))
assert abs((u2_ratio - 1) / (y ** 2 / 36) - 1) < 0.02
cold_factor = 1 - 3 * y / 8 + y ** 2 / 20
assert abs(metal["eta_cold"] / metal["eta_static"]
           / (cold_factor / (1 + y ** 2 / 20)) - 1) < 1e-3

# ---- fcc crystal with nearest-neighbour Morse bonds ----
STEEPNESS = 5.0
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
half_shell = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                       [1, -1, 0], [0, 1, -1], [1, 0, -1]])
bonds = half_shell @ primitive
assert np.allclose(np.linalg.norm(bonds, axis=1), 1)
bond_projectors = np.einsum("bi,bj->bij", bonds, bonds)


def morse(r):
    return ((1 - np.exp(-STEEPNESS * (r - 1))) ** 2 - 1) / (2 * STEEPNESS ** 2)


def morse_slope(r):
    e = np.exp(-STEEPNESS * (r - 1))
    return (1 - e) * e / STEEPNESS


def morse_curvature(r):
    e = np.exp(-STEEPNESS * (r - 1))
    return 2 * e ** 2 - e


def zone_tensors(n):
    x = (np.arange(n) + 0.5) / n
    q = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
    w = 2 * (1 - np.cos(2 * np.pi * q @ half_shell.T))
    along = np.einsum("qb,bij->qij", w, bond_projectors)
    across = w.sum(1)[:, None, None] * delta - along
    return along, across


grids = {n: zone_tensors(n) for n in (12, 16, 24, 32)}


def dynamical(r, n):
    along, across = grids[n]
    return morse_curvature(r) * along + morse_slope(r) / r * across


def compliance(r, n=12):
    """<u^2>/kT; the 1/n grid error from small q is extrapolated away."""
    def average(m):
        return np.mean(np.sum(1 / np.linalg.eigvalsh(dynamical(r, m)), axis=1))
    return 2 * average(2 * n) - average(n)


def log_det(r):
    return np.mean(np.linalg.slogdet(dynamical(r, 24))[1])


def log_det_slope(r, h=1e-5):
    return (log_det(r + h) - log_det(r - h)) / (2 * h)


assert abs(compliance(1.0, 12) / compliance(1.0, 16) - 1) < 0.005
h = 1e-3
b_omega = 6 * (morse((1 + h) ** (1 / 3)) - 2 * morse(1.0)
               + morse((1 - h) ** (1 / 3))) / h ** 2
assert np.isclose(b_omega, 2 / 3, rtol=1e-4)
gamma_morse = -log_det_slope(1.0) / 18

# Grueneisen law against direct minimization of the free energy
kt_small = 2e-4
best = minimize_scalar(lambda r: 6 * morse(r) + kt_small / 2 * log_det(r),
                       bounds=(0.999, 1.005), method="bounded",
                       options={"xatol": 1e-9})
eta_minimized = best.x ** 3 - 1
eta_law = 3 * gamma_morse * kt_small / b_omega
assert abs(eta_minimized / eta_law - 1) < 0.02     # second order in expansion

# Debye displacement against the sum over the Brillouin zone
sound_tensor = np.einsum("bi,bj,bk,bl->ijkl", bonds, bonds, bonds, bonds)
s_morse = mean_speed_squared(sound_tensor) / b_omega
omega_d2 = s_morse * b_omega * (6 * np.pi ** 2 * np.sqrt(2)) ** (2 / 3)
u2_debye, u2_lattice = 9 / omega_d2, compliance(1.0)
spectrum_ratio = u2_lattice / u2_debye
assert 1.0 < spectrum_ratio < 1.6
eta_morse_debye = prefactor(s_morse, C_FCC) * gamma_morse * f ** 2
kt_linear = f ** 2 / u2_lattice
eta_linear = 3 * gamma_morse * kt_linear / b_omega


# Lindemann's condition imposed on the expanded crystal
def equilibrium_kt(r):
    return -12 * morse_slope(r) / log_det_slope(r)


r_melt = brentq(lambda r: equilibrium_kt(r) * compliance(r) - (f * r) ** 2,
                1.0005, 1.06, xtol=1e-8)
kt_full = equilibrium_kt(r_melt)
eta_full = r_melt ** 3 - 1
temperature_ratio = kt_full / kt_linear
per_kelvin_ratio = (eta_full / kt_full) / (eta_linear / kt_linear)
assert temperature_ratio < 1 < per_kelvin_ratio
assert abs(eta_full / eta_linear - 1) < 0.3

print("MODEL METAL (fcc, round parameters)")
print(f"atomic mass M = {mass / AMU:.0f} u")
print(f"volume per atom Omega = {volume * 1e30:.0f} A^3")
print(f"bulk modulus B = {bulk / 1e9:.0f} GPa")
print(f"Poisson ratio nu = {nu:.4f}")
print(f"Grueneisen gamma = {gamma:.1f}, Lindemann f = {f:.2f}")
print(f"G/B = {shear_over_bulk(nu):.4f}")
print(f"shear modulus G = {metal['shear'] / 1e9:.1f} GPa")
print(f"s = rho v_D^2/B = {debye_stiffness(nu):.4f}")
print(f"c^2 fcc = {C_FCC ** 2:.4f}, bcc = {C_BCC ** 2:.4f}")
print(f"(6 pi^2)^(2/3) = {(6 * np.pi ** 2) ** (2 / 3):.3f}")
print(f"prefactor A = {A:.3f}")
print(f"neighbour distance d = {metal['d'] * 1e10:.3f} A")
print(f"Debye velocity = {metal['v_d']:.0f} m/s")
print(f"Debye temperature = {metal['theta']:.0f} K")
print(f"Lindemann T_m, classical = {t_classical:.0f} K")
print(f"Lindemann T_m, quantum integral = {metal['t_m']:.0f} K")
print(f"y = Theta/T_m = {y:.3f}")
print(f"volume expansion coefficient = {metal['alpha'] * 1e6:.1f} 1e-6/K")
print(f"linear expansion coefficient = {metal['alpha'] / 3 * 1e6:.1f} 1e-6/K")
print(f"eta, closed formula = {100 * eta:.2f} %")
print(f"eta, quantum integrals = {100 * metal['eta_static']:.2f} %")
print(f"length expansion, eta/3 = {100 * eta / 3:.2f} %")
print(f"factor for start at T=0 = {cold_factor:.3f}")
print(f"eta from T=0 crystal = {100 * metal['eta_cold']:.2f} %")
print("SECOND METAL: M=25 u, Omega=30 A^3, B=40 GPa, same nu, gamma, f")
print(f"its T_m = {other['t_m']:.0f} K")
print(f"its eta, quantum integrals = {100 * other['eta_static']:.2f} %")
print("SENSITIVITY of the closed formula")
for g_val, f_val in ((1.5, 0.08), (2.5, 0.12)):
    print(f"gamma={g_val}, f={f_val}, nu=1/3: "
          f"eta = {100 * A * g_val * f_val ** 2:.1f} %")
for nu_val in (0.25, 0.40):
    a_val = prefactor(debye_stiffness(nu_val), C_FCC)
    print(f"nu={nu_val:.2f}, gamma=2, f=0.1: A = {a_val:.2f}, "
          f"eta = {100 * a_val * gamma * f ** 2:.1f} %")
a_bcc = prefactor(debye_stiffness(nu), C_BCC)
print(f"bcc, nu=1/3, gamma=2, f=0.1: eta = {100 * a_bcc * gamma * f**2:.2f} %")
print("MORSE CRYSTAL (fcc; bond stiffness K and length d0 are units)")
print(f"steepness a*d0 = {STEEPNESS:.1f}")
print(f"B*Omega = {b_omega:.4f} K d0^2")
print(f"gamma from mode frequencies = {gamma_morse:.3f}")
print(f"s from sound speeds = {s_morse:.4f}")
print(f"small-T test at kT = {kt_small:.1e} K d0^2:")
print(f"  eta minimized = {100 * eta_minimized:.4f} %")
print(f"  eta Grueneisen law = {100 * eta_law:.4f} %")
print(f"<u^2>/kT Debye = {u2_debye:.3f} 1/K, lattice = {u2_lattice:.3f} 1/K")
print(f"lattice/Debye ratio of <u^2> = {spectrum_ratio:.3f}")
print(f"eta, Debye closed formula = {100 * eta_morse_debye:.2f} %")
print(f"eta, lattice spectrum, linear = {100 * eta_linear:.2f} %")
print(f"eta, self-consistent = {100 * eta_full:.2f} %")
print(f"kT_m linear = {kt_linear:.5f}, self-cons. = {kt_full:.5f} K d0^2")
print(f"T_m ratio self-consistent/linear = {temperature_ratio:.3f}")
print(f"expansion-per-kelvin ratio = {per_kelvin_ratio:.3f}")
print("PASS")
```

Output:

```
MODEL METAL (fcc, round parameters)
atomic mass M = 60 u
volume per atom Omega = 15 A^3
bulk modulus B = 100 GPa
Poisson ratio nu = 0.3333
Grueneisen gamma = 2.0, Lindemann f = 0.10
G/B = 0.3750
shear modulus G = 37.5 GPa
s = rho v_D^2/B = 0.4719
c^2 fcc = 1.2599, bcc = 1.1906
(6 pi^2)^(2/3) = 15.193
prefactor A = 3.011
neighbour distance d = 2.768 A
Debye velocity = 2666 m/s
Debye temperature = 322 K
Lindemann T_m, classical = 1090 K
Lindemann T_m, quantum integral = 1088 K
y = Theta/T_m = 0.296
volume expansion coefficient = 55.2 1e-6/K
linear expansion coefficient = 18.4 1e-6/K
eta, closed formula = 6.02 %
eta, quantum integrals = 6.03 %
length expansion, eta/3 = 2.01 %
factor for start at T=0 = 0.893
eta from T=0 crystal = 5.37 %
SECOND METAL: M=25 u, Omega=30 A^3, B=40 GPa, same nu, gamma, f
its T_m = 868 K
its eta, quantum integrals = 6.04 %
SENSITIVITY of the closed formula
gamma=1.5, f=0.08, nu=1/3: eta = 2.9 %
gamma=2.5, f=0.12, nu=1/3: eta = 10.8 %
nu=0.25, gamma=2, f=0.1: A = 4.72, eta = 9.4 %
nu=0.40, gamma=2, f=0.1: A = 1.75, eta = 3.5 %
bcc, nu=1/3, gamma=2, f=0.1: eta = 5.69 %
MORSE CRYSTAL (fcc; bond stiffness K and length d0 are units)
steepness a*d0 = 5.0
B*Omega = 0.6667 K d0^2
gamma from mode frequencies = 2.068
s from sound speeds = 0.6890
small-T test at kT = 2.0e-04 K d0^2:
  eta minimized = 0.1874 %
  eta Grueneisen law = 0.1862 %
<u^2>/kT Debye = 1.024 1/K, lattice = 1.259 1/K
lattice/Debye ratio of <u^2> = 1.230
eta, Debye closed formula = 9.09 %
eta, lattice spectrum, linear = 7.39 %
eta, self-consistent = 7.55 %
kT_m linear = 0.00794, self-cons. = 0.00623 K d0^2
T_m ratio self-consistent/linear = 0.785
expansion-per-kelvin ratio = 1.302
PASS
```
